**Resistivity times mean free path of a free-electron gas**

The program tests $\rho\lambda=3\pi^2\hbar/(e^2k_F^2)$, where $\rho$ is the resistivity, $\lambda=v_F\tau$ the mean free path, $v_F$ the Fermi speed, $\tau$ the relaxation time, $k_F$ the Fermi wavevector and $e$ the elementary charge. It counts the allowed wavevectors in a periodic box of side 300 Å and asserts that the resulting density agrees with $k_F^3/(3\pi^2)$ to within 0.2%. It integrates the linearized Boltzmann conductivity at 300 K by Gauss–Legendre quadrature, with the chemical potential held at the zero-temperature Fermi energy. For constant $\tau$ it asserts agreement with the Drude conductivity to within 2 parts in $10^4$. For constant $\lambda$ it asserts the same agreement with the product formula, for two masses and two mean free paths. It also asserts that the product lies within $0.05\times10^{-16}$ of $6.6\times10^{-16}\ \Omega\,\text{m}^2$ and that the drift speed is less than $10^{-5}$ of the Fermi speed. For $k_F=1.36\ \text{Å}^{-1}$ the output gives $\rho\lambda=6.5766\times10^{-16}\ \Omega\,\text{m}^2$, and all four Boltzmann products agree with it to the digits printed.

## Check in Python

```python
"""
Result under test: for a degenerate free-electron gas,
    rho * lam = 3 pi^2 hbar / (e^2 kF^2)
rho: resistivity, lam = vF * tau: mean free path, tau: relaxation time,
vF: Fermi speed, kF: Fermi wavevector, e: elementary charge.
Independent checks: an explicit count of states in a periodic box, and the
linearized Boltzmann conductivity integrated over wavevectors at 300 K.
Quantities are in SI units unless a variable name says otherwise.
"""
import numpy as np
from scipy.constants import hbar, e, m_e, k as k_boltzmann, pi

kF_per_angstrom = 1.36
kF = kF_per_angstrom * 1e10
temperature = 300.0
mean_free_path = 40e-9
current_density = 1e10


def product_formula(fermi_wavevector):
    return 3 * pi**2 * hbar / (e**2 * fermi_wavevector**2)


def counted_density(fermi_wavevector, box_length):
    """Count allowed wavevectors inside the Fermi sphere, two spins each."""
    radius = fermi_wavevector * box_length / (2 * pi)
    top = int(np.ceil(radius))
    squares = np.arange(-top, top + 1)**2
    total = (squares[:, None, None] + squares[None, :, None]
             + squares[None, None, :])
    return 2 * np.count_nonzero(total <= radius**2) / box_length**3


def boltzmann_conductivity(mass, relaxation_time):
    """Integrate e^2 vx^2 tau (-df/dE) over wavevectors, two spins.

    relaxation_time is a function of the electron speed.
    """
    thermal = k_boltzmann * temperature
    fermi_energy = (hbar * kF)**2 / (2 * mass)
    k_low = np.sqrt(2 * mass * (fermi_energy - 40 * thermal)) / hbar
    k_high = np.sqrt(2 * mass * (fermi_energy + 40 * thermal)) / hbar
    nodes, weights = np.polynomial.legendre.leggauss(400)
    k = 0.5 * (k_high + k_low) + 0.5 * (k_high - k_low) * nodes
    k_weights = 0.5 * (k_high - k_low) * weights
    cosines, cosine_weights = np.polynomial.legendre.leggauss(8)
    speed = hbar * k / mass
    x = ((hbar * k)**2 / (2 * mass) - fermi_energy) / thermal
    minus_df_dE = 1 / (4 * thermal * np.cosh(x / 2)**2)
    vx = speed[:, None] * cosines[None, :]
    integrand = (k**2 * relaxation_time(speed) * minus_df_dE)[:, None] * vx**2
    integral = 2 * pi * (k_weights @ integrand @ cosine_weights)
    return 2 * e**2 * integral / (2 * pi)**3


# Quantities of the worked example
density = kF**3 / (3 * pi**2)
fermi_speed = hbar * kF / m_e
fermi_energy_eV = (hbar * kF)**2 / (2 * m_e) / e
product = product_formula(kF)
tau = mean_free_path / fermi_speed
resistivity = product / mean_free_path
drift_speed = current_density / (density * e)
change_percent = 100 * (product_formula(1.01 * kF) / product - 1)

# Density: the finite box leaves a small error from the sphere's surface
density_count = counted_density(kF, 300e-10)
assert abs(density_count / density - 1) < 2e-3

# Drude conductivity: thermal corrections are of order (kT/EF)^2
sigma_drude = density * e**2 * tau / m_e
sigma_boltzmann = boltzmann_conductivity(m_e, lambda v: tau + 0 * v)
assert abs(sigma_boltzmann / sigma_drude - 1) < 2e-4

# Product: independent of both mass and mean free path
numerical_products = []
for mass_ratio in (1.0, 1.5):
    for path in (10e-9, 40e-9):
        sigma = boltzmann_conductivity(mass_ratio * m_e,
                                       lambda v, path=path: path / v)
        numerical_products.append((mass_ratio, path, path / sigma))
for mass_ratio, path, value in numerical_products:
    assert abs(value / product - 1) < 2e-4

# The stated size, to two significant figures
assert abs(product - 6.6e-16) < 0.05e-16
# The drift is a tiny disturbance of the Fermi sphere
assert drift_speed / fermi_speed < 1e-5

print("INPUTS")
print(f"Fermi wavevector kF = {kF_per_angstrom:.2f} 1/angstrom")
print(f"chosen mean free path = {mean_free_path * 1e9:.0f} nm")
print(f"chosen current density = {current_density:.1e} A/m^2")
print(f"temperature in Boltzmann checks = {temperature:.0f} K")
print("WORKED EXAMPLE")
print(f"kF squared = {kF**2:.4e} 1/m^2")
print(f"electron density n = {density:.4e} 1/m^3")
print(f"Fermi speed vF = {fermi_speed:.4e} m/s")
print(f"Fermi energy = {fermi_energy_eV:.3f} eV")
print(f"hbar/e^2 = {hbar / e**2:.2f} ohm")
print(f"3 pi^2 = {3 * pi**2:.4f} (no unit)")
print(f"rho*lambda = {product:.4e} ohm m^2")
print(f"rho*lambda = {product * 1e17:.2f} microohm cm nm")
print(f"relaxation time tau = {tau:.4e} s")
print(f"resistivity rho = {resistivity:.4e} ohm m")
print(f"resistivity rho = {resistivity * 1e8:.3f} microohm cm")
print(f"drift speed = {drift_speed:.4f} m/s")
print(f"drift speed / Fermi speed = {drift_speed / fermi_speed:.2e} (no unit)")
print(f"change of rho*lambda for kF up 1% = {change_percent:.2f} %")
print("CHECKS")
print(f"density from counted states = {density_count:.4e} 1/m^3")
print(f"Drude conductivity = {sigma_drude:.5e} S/m")
print(f"Boltzmann conductivity, constant tau = {sigma_boltzmann:.5e} S/m")
for mass_ratio, path, value in numerical_products:
    print(f"Boltzmann rho*lambda, mass {mass_ratio:.1f} m_e, "
          f"path {path * 1e9:.0f} nm = {value:.4e} ohm m^2")
print("finished without a failed check")
```

Running it gives:

```
INPUTS
Fermi wavevector kF = 1.36 1/angstrom
chosen mean free path = 40 nm
chosen current density = 1.0e+10 A/m^2
temperature in Boltzmann checks = 300 K
WORKED EXAMPLE
kF squared = 1.8496e+20 1/m^2
electron density n = 8.4956e+28 1/m^3
Fermi speed vF = 1.5744e+06 m/s
Fermi energy = 7.047 eV
hbar/e^2 = 4108.24 ohm
3 pi^2 = 29.6088 (no unit)
rho*lambda = 6.5766e-16 ohm m^2
rho*lambda = 65.77 microohm cm nm
relaxation time tau = 2.5406e-14 s
resistivity rho = 1.6441e-08 ohm m
resistivity rho = 1.644 microohm cm
drift speed = 0.7347 m/s
drift speed / Fermi speed = 4.67e-07 (no unit)
change of rho*lambda for kF up 1% = -1.97 %
CHECKS
density from counted states = 8.4937e+28 1/m^3
Drude conductivity = 6.08221e+07 S/m
Boltzmann conductivity, constant tau = 6.08231e+07 S/m
Boltzmann rho*lambda, mass 1.0 m_e, path 10 nm = 6.5766e-16 ohm m^2
Boltzmann rho*lambda, mass 1.0 m_e, path 40 nm = 6.5766e-16 ohm m^2
Boltzmann rho*lambda, mass 1.5 m_e, path 10 nm = 6.5766e-16 ohm m^2
Boltzmann rho*lambda, mass 1.5 m_e, path 40 nm = 6.5766e-16 ohm m^2
finished without a failed check
```
